# Strained films beyond the equilibrium critical thickness: why relaxation can wait: verification in Python

```python
"""
Result under test: the equilibrium critical thickness h_c of a strained film
marks where misfit dislocations start to lower the energy, not where their
relief becomes visible. In this model sources switch on at h_c, but with
activated nucleation and glide the relieved strain reaches a chosen detection
limit d during growth only at a larger thickness h_k that closely follows
  h_k - h_c - (k/2)*(L(h_k)^2 - L(h_c)^2) = G*t0,   L(h) = ln(h/b) + 1,
  t0 = sqrt(2*d/(b_e*v*J)),   k = K/(M*f*b_e).
f misfit, b Burgers length, b_e its misfit-relieving part, K line-energy
coefficient, M biaxial modulus, G growth rate, d visible relieved strain,
v glide speed and J half-loop source rate, both at full misfit stress.
Units inside the program: nm, eV, s, K.
The rate parameters are round model values, not fits to SiGe on Si(001) data.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

GPA = 1e9 * 1e-27 / const.e              # eV/nm^3 per GPa
KB = const.k / const.e                   # eV/K

# ---------- inputs ----------
ge_fraction = 0.2
a_si, a_ge = 0.5431, 0.5658              # lattice constants, nm
mu, nu = 51 * GPA, 0.28                  # isotropic elastic model
c11, c12, c44 = 166 * GPA, 64 * GPA, 80 * GPA   # rough cubic constants
glide_prefactor, glide_barrier = 5e17, 2.2      # nm/s, eV
source_prefactor, source_barrier = 1e6, 2.5     # 1/(nm^2 s), eV
visible = 1e-4                           # relieved strain called visible
growth_T, growth_rate = 823.0, 0.1       # K, nm/s
film_h, anneal_T, storage_T = 100.0, 1023.0, 400.0

a_film = a_si + ge_fraction * (a_ge - a_si)
f = (a_film - a_si) / a_film
b = a_si / np.sqrt(2)
b_e = b / 2
M = 2 * mu * (1 + nu) / (1 - nu)
K = mu * b**2 * (1 - nu / 4) / (4 * np.pi * (1 - nu))
k = K / (M * f * b_e)
S = 1 / np.sqrt(6)


def L(h):
    return np.log(h / b) + 1


def critical(k_value, alpha=np.e):
    """Upper root of h = k ln(alpha h / b)."""
    return float(np.real(-k_value * lambertw(-b / (alpha * k_value), -1)))


h_c = critical(k)

# ---------- elasticity from the full stiffness tensor ----------
def stiffness(s11, s12, s44):
    d = np.eye(3)
    C = s12 * np.einsum('ij,kl->ijkl', d, d)
    C += s44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        C[i, i, i, i] += s11 - s12 - 2 * s44
    return C


def line_coefficient(C, line, burgers):
    """Energy per length divided by the logarithm, angular integral method."""
    t = line / np.linalg.norm(line)
    trial = np.array([0.3, 0.5, 0.9])
    m0 = np.cross(t, trial)
    m0 /= np.linalg.norm(m0)
    n0 = np.cross(t, m0)
    total = np.zeros((3, 3))
    angles = np.arange(60) * np.pi / 60
    for w in angles:
        m = np.cos(w) * m0 + np.sin(w) * n0
        n = -np.sin(w) * m0 + np.cos(w) * n0
        mm, mn, nm, nn = [np.einsum('i,ijkl,l->jk', p, C, q)
                          for p, q in ((m, m), (m, n), (n, m), (n, n))]
        total += mm - mn @ np.linalg.solve(nn, nm)
    return burgers @ (total / len(angles)) @ burgers / (4 * np.pi)


def biaxial_energy(C):
    """Energy density for unit in-plane strain with a free surface."""
    def density(ez):
        e = np.diag([1.0, 1.0, ez])
        return 0.5 * np.einsum('ij,ijkl,kl', e, C, e)
    return minimize_scalar(density).fun


lam = 2 * mu * nu / (1 - 2 * nu)
C_iso = stiffness(lam + 2 * mu, lam, mu)
C_cub = stiffness(c11, c12, c44)
plane = np.array([1, 1, 1]) / np.sqrt(3)
burgers = a_si / 2 * np.array([1, 0, -1])
misfit_line = np.array([1, -1, 0]) / np.sqrt(2)
across = np.array([1, 1, 0]) / np.sqrt(2)
assert abs(biaxial_energy(C_iso) / M - 1) < 1e-6
assert abs(line_coefficient(C_iso, misfit_line, burgers) / K - 1) < 1e-6
assert abs(abs(burgers @ across) / b_e - 1) < 1e-12
resolved = abs(burgers @ np.diag([1, 1, 0]) @ plane) / np.linalg.norm(burgers)
assert abs(resolved / S - 1) < 1e-12

# ---------- equilibrium: minimise the areal energy directly ----------
density_grid = np.linspace(0, f / b_e, 200001)


def areal_energy(rho, h):
    return biaxial_iso * h * (f - rho * b_e)**2 + 2 * rho * K * L(h)


biaxial_iso = biaxial_energy(C_iso)
assert np.argmin(areal_energy(density_grid, 0.98 * h_c)) == 0
assert np.argmin(areal_energy(density_grid, 1.02 * h_c)) > 0
energies = areal_energy(density_grid, film_h)
best = np.argmin(energies)
strain_eq = f * k * L(film_h) / film_h
assert abs((f - density_grid[best] * b_e) / strain_eq - 1) < 1e-3


def screened_energy(rho):
    cutoff = min(film_h, 1 / rho)
    return M * film_h * (f - rho * b_e)**2 + 2 * rho * K * L(cutoff)


screened = minimize_scalar(screened_energy, bounds=(1e-4, f / b_e),
                           method='bounded', options={'xatol': 1e-10})
strain_screened = f - screened.x * b_e

# ---------- perfect half-loop at the surface ----------
A_loop = mu * b**2 * (1 - nu / 2) / (4 * (1 - nu))
loop_angles = np.arange(24) * np.pi / 24
u1 = burgers / np.linalg.norm(burgers)
u2 = np.cross(plane, u1)
mean_line = np.mean([line_coefficient(C_iso, np.cos(q) * u1 + np.sin(q) * u2,
                                      burgers) for q in loop_angles])
assert abs(np.pi * mean_line / A_loop - 1) < 1e-6


def half_loop(misfit):
    B = np.pi * S * M * misfit * b / 2
    radius = brentq(lambda R: A_loop * (np.log(R / b) + 2) - 2 * B * R, b, 1e4)
    barrier = A_loop * radius * np.log(radius / b) / 2
    top = minimize_scalar(lambda R: B * R**2 - A_loop * R * L(R),
                          bounds=(b, 10 * radius), method='bounded')
    assert abs(-top.fun / barrier - 1) < 1e-5
    return radius, barrier


loop_R, loop_E = half_loop(f)
loop_depth = loop_R * np.sqrt(2 / 3)
f_ge = (a_ge - a_si) / a_ge
ge_R, ge_E = half_loop(f_ge)

# ---------- kinetics ----------
def rate_factors(T, shift=0.0):
    """Glide speed and source rate per unit of (excess stress / mu)."""
    return (glide_prefactor * np.exp(-(glide_barrier + shift) / (KB * T)),
            source_prefactor * np.exp(-(source_barrier + shift) / (KB * T)))


full_stress = S * M * f / mu


def waiting_time(T):
    v1, j1 = rate_factors(T)
    return np.sqrt(2 * visible / (b_e * v1 * j1)) / full_stress


def simulate(T, h0, G, t_end=None, arms=0.0, relief=0.0, target=None,
             shift=0.0, per_length=0.0):
    """Integrate arm density and relieved strain; stop at target relief."""
    v1, j1 = rate_factors(T, shift)
    t0 = waiting_time(T)

    def rhs(t, y):
        h = h0 + G * t
        g = max(0.0, S * M * (f - y[1] - f * k * L(h) / h) / mu)
        return [2 * j1 * g + per_length * y[0] * v1 * g,
                b_e * y[0] * v1 * g / 2]

    events = None
    if target is not None:
        def events(t, y):
            return y[1] - target
        events.terminal = True
    if t_end is None:
        t_end = 100 * t0 + (1000 / G if G > 0 else 0)
    sol = solve_ivp(rhs, (0, t_end), [arms, relief], method='LSODA',
                    rtol=1e-8, atol=[1e-16, 1e-12], first_step=1e-6 * t0,
                    events=events)
    assert sol.success
    if target is not None:
        assert len(sol.t_events[0]) == 1
        return sol.t_events[0][0], sol.y_events[0][0]
    return sol.t[-1], sol.y[:, -1]


def kinetic_thickness(T, G, **options):
    t, _ = simulate(T, h_c, G, target=visible, **options)
    return h_c + G * t


def kinetic_formula(T, G):
    def balance(h):
        return h - h_c - k / 2 * (L(h)**2 - L(h_c)**2) - G * waiting_time(T)
    return brentq(balance, h_c, 1e8)


table = []
for T, G in ((773, 0.1), (823, 0.1), (873, 0.1), (923, 0.1), (1023, 0.1),
             (823, 0.01), (823, 1.0)):
    full, short = kinetic_thickness(T, G), kinetic_formula(T, G)
    assert short < full * (1 + 1e-4) and full < 1.03 * short
    table.append((T, G, full, short))
h_k = table[1][2]
assert h_k > 5 * h_c
h_hot = brentq(lambda h: f - f * k * L(h) / h - visible, h_c, 2 * h_c)
h_very_hot = kinetic_thickness(1273, 0.1)
assert h_hot < h_very_hot < 1.05 * h_hot

# activation energy of the waiting time at fixed thickness
def apparent_barrier(arms):
    T1, T2 = 800.0, 850.0
    t1 = simulate(T1, film_h, 0, arms=arms, target=visible)[0]
    t2 = simulate(T2, film_h, 0, arms=arms, target=visible)[0]
    return KB * np.log(t1 / t2) / (1 / T1 - 1 / T2)


Q_clean, Q_threaded = apparent_barrier(0.0), apparent_barrier(1e-5)
assert abs(Q_clean - (glide_barrier + source_barrier) / 2) < 5e-3
assert abs(Q_threaded - glide_barrier) < 5e-3

# random half-loops: count misfit lines crossed by straight scans
v_full, j_full = [r * full_stress for r in rate_factors(growth_T)]
rng = np.random.default_rng(7)
side, duration = 3e6, 1000.0
count = rng.poisson(j_full * side**2 * duration)
along_y = rng.random(count) < 0.5
centre = rng.random(count) * side
half_length = v_full * (duration - rng.random(count) * duration)
crossings = []
for scan in np.arange(20) * side / 20:
    distance = np.abs(centre - scan)
    distance = np.minimum(distance, side - distance)
    crossings.append(np.sum(along_y & (distance < half_length)))
counted_relief = b_e * np.mean(crossings) / side
formula_relief = b_e * v_full * j_full * duration**2 / 2
assert abs(counted_relief / formula_relief - 1) < 0.04

# one film, three fates
_, (arms_grown, relief_grown) = simulate(
    growth_T, h_c, growth_rate, t_end=(film_h - h_c) / growth_rate)
anneal_time, _ = simulate(anneal_T, film_h, 0, arms=arms_grown,
                          relief=relief_grown, target=f / 2)
storage_time, _ = simulate(storage_T, film_h, 0, arms=arms_grown,
                           relief=relief_grown, target=visible)
assert relief_grown < visible and anneal_time < 600
assert storage_time / const.year > 1e6

# neglected effects
K_cub = line_coefficient(C_cub, misfit_line, burgers)
M_cub = biaxial_energy(C_cub)
h_c_cub = critical(K_cub / (M_cub * f * b_e))
thermal = ge_fraction * (5.9e-6 - 2.6e-6) * (growth_T - 300)
h_low = kinetic_thickness(growth_T, growth_rate, shift=-0.1)
h_high = kinetic_thickness(growth_T, growth_rate, shift=0.1)
h_mult = kinetic_thickness(growth_T, growth_rate, per_length=1e-5)
h_block = kinetic_thickness(growth_T, growth_rate, per_length=-1e-5)
thread_density, wafer = 100e-14, 20e7    # 1/nm^2, nm
thread_relief = b_e * thread_density * wafer / 2

# ---------- output ----------
print(f"Ge fraction {ge_fraction}; a_Si {a_si} nm; a_Ge {a_ge} nm")
print(f"misfit f = {f:.5f}; b = {b:.4f} nm; b_e = {b_e:.4f} nm")
print(f"mu = {mu/GPA:.0f} GPa; nu = {nu}; M = {M/GPA:.1f} GPa")
print(f"line coefficient K = {K:.3f} eV/nm; k = {k:.3f} nm")
print(f"equilibrium critical thickness h_c = {h_c:.2f} nm")
print(f"misfit stress = {M*f/GPA:.3f} GPa; resolved = {S*M*f/GPA:.3f} GPa")
print(f"film {film_h:.0f} nm: equilibrium strain = {strain_eq:.5f}")
print(f"  same, log cut at line spacing = {strain_screened:.5f}")
print(f"  coherent energy = {energies[0]:.3f} eV/nm^2")
print(f"  minimum energy = {energies[best]:.3f} eV/nm^2")
print(f"half-loop: R* = {loop_R:.1f} nm; depth = {loop_depth:.1f} nm")
print(f"  barrier = {loop_E:.0f} eV = {loop_E/(KB*growth_T):.0f} kT at 823 K")
print(f"  pure Ge misfit {f_ge:.4f}: R* = {ge_R:.2f} nm, {ge_E:.1f} eV")
print(f"substrate threads 100 /cm^2, wafer 20 cm, no multiplication: relief <= {thread_relief:.2e}")
print(f"  as share of misfit = {100*thread_relief/f:.2f} %")
print(f"glide: v_0 = {glide_prefactor:.0e} nm/s, Q_v = {glide_barrier} eV")
print(f"sources: J_0 = {source_prefactor:.0e} /(nm^2 s), Q_n = {source_barrier} eV")
print(f"kT at {growth_T:.0f} K = {KB*growth_T:.5f} eV")
print(f"full stress / mu = {full_stress:.5f}")
print(f"v at full stress, 823 K = {v_full:.1f} nm/s")
print(f"J at full stress, 823 K = {j_full*1e14:.0f} /(cm^2 s)")
print(f"visible relief = {visible:.0e} = {100*visible/f:.2f} % of misfit")
print(f"t0 at 823 K = {waiting_time(growth_T):.0f} s")
print(f"G*t0 = {growth_rate*waiting_time(growth_T):.1f} nm")
print("T (K), G (nm/s): h_k full equations, h_k formula (nm)")
for T, G, full, short in table:
    print(f"  {T}, {G}: {full:.1f}, {short:.1f}")
print(f"h_k/h_c at 823 K, 0.1 nm/s = {h_k/h_c:.1f}")
print(f"hot limit = {h_hot:.2f} nm; h_k at 1273 K = {h_very_hot:.2f} nm")
print(f"apparent barrier, no initial arms = {Q_clean:.3f} eV")
print(f"apparent barrier, 1e9 arms/cm^2 = {Q_threaded:.3f} eV")
print(f"random loops, 1000 s: relief counted = {counted_relief:.3e}")
print(f"  relief from formula = {formula_relief:.3e}")
print(f"{film_h:.0f} nm film as grown: relief = {relief_grown:.2e}")
print(f"  moving arms = {arms_grown*1e14:.2e} /cm^2")
print(f"  at {anneal_T:.0f} K, no blocking or multiplication: half the misfit relieved in {anneal_time:.1f} s")
print(f"  at {storage_T:.0f} K: visible relief in {storage_time/const.year:.1e} years")
print(f"cubic elasticity: K = {K_cub:.3f} eV/nm, M = {M_cub/GPA:.1f} GPa")
print(f"  h_c = {h_c_cub:.2f} nm")
print(f"core parameter 1 and 4: h_c = {critical(k,1):.2f}, {critical(k,4):.2f} nm")
print(f"thermal mismatch strain = {thermal:.2e} = {100*thermal/f:.1f} % of f")
print(f"both barriers -0.1/+0.1 eV: h_k = {h_low:.1f}, {h_high:.1f} nm")
print(f"multiplication per 100 um glide: h_k = {h_mult:.1f} nm")
print(f"blocking per 100 um glide: h_k = {h_block:.1f} nm")
print("verified")
```

Running it gives:

```
Ge fraction 0.2; a_Si 0.5431 nm; a_Ge 0.5658 nm
misfit f = 0.00829; b = 0.3840 nm; b_e = 0.1920 nm
mu = 51 GPa; nu = 0.28; M = 181.3 GPa
line coefficient K = 4.825 eV/nm; k = 2.678 nm
equilibrium critical thickness h_c = 11.87 nm
misfit stress = 1.503 GPa; resolved = 0.614 GPa
film 100 nm: equilibrium strain = 0.00146
  same, log cut at line spacing = 0.00094
  coherent energy = 7.778 eV/nm^2
  minimum energy = 2.494 eV/nm^2
half-loop: R* = 17.7 nm; depth = 14.4 nm
  barrier = 475 eV = 6693 kT at 823 K
  pure Ge misfit 0.0401: R* = 2.40 nm, 30.9 eV
substrate threads 100 /cm^2, wafer 20 cm, no multiplication: relief <= 1.92e-05
  as share of misfit = 0.23 %
glide: v_0 = 5e+17 nm/s, Q_v = 2.2 eV
sources: J_0 = 1e+06 /(nm^2 s), Q_n = 2.5 eV
kT at 823 K = 0.07092 eV
full stress / mu = 0.01203
v at full stress, 823 K = 202.9 nm/s
J at full stress, 823 K = 591 /(cm^2 s)
visible relief = 1e-04 = 1.21 % of misfit
t0 at 823 K = 932 s
G*t0 = 93.2 nm
T (K), G (nm/s): h_k full equations, h_k formula (nm)
  773, 0.1: 886.4, 883.0
  823, 0.1: 143.4, 142.9
  873, 0.1: 43.7, 43.5
  923, 0.1: 22.8, 22.7
  1023, 0.1: 14.1, 14.1
  823, 0.01: 36.1, 36.0
  823, 1.0: 1027.7, 1023.7
h_k/h_c at 823 K, 0.1 nm/s = 12.1
hot limit = 12.05 nm; h_k at 1273 K = 12.09 nm
apparent barrier, no initial arms = 2.350 eV
apparent barrier, 1e9 arms/cm^2 = 2.200 eV
random loops, 1000 s: relief counted = 1.144e-04
  relief from formula = 1.150e-04
100 nm film as grown: relief = 3.69e-05
  moving arms = 6.69e+05 /cm^2
  at 1023 K, no blocking or multiplication: half the misfit relieved in 14.3 s
  at 400 K: visible relief in 3.3e+09 years
cubic elasticity: K = 5.896 eV/nm, M = 180.7 GPa
  h_c = 15.41 nm
core parameter 1 and 4: h_c = 8.20, 13.18 nm
thermal mismatch strain = 3.45e-04 = 4.2 % of f
both barriers -0.1/+0.1 eV: h_k = 56.6, 456.6 nm
multiplication per 100 um glide: h_k = 117.5 nm
blocking per 100 um glide: h_k = 190.1 nm
verified
```
